# Raman and infrared mode counting in monoclinic hafnia

## Problem

Monoclinic HfO₂ has space group $P2_1/c$, with the unique axis along $b$. The primitive cell contains four formula units. Rough fractional positions of the three independent atoms are

- Hf: $(0.276,\,0.040,\,0.208)$
- O(1): $(0.070,\,0.332,\,0.345)$
- O(2): $(0.450,\,0.757,\,0.479)$

The space-group operations, apart from lattice translations, send $(x,y,z)$ to

$$
\begin{aligned}
E&:(x,y,z), & C_2&:(-x,\;y+\tfrac12,\;-z+\tfrac12),\\
i&:(-x,-y,-z), & \sigma&:(x,\;-y+\tfrac12,\;z+\tfrac12).
\end{aligned}
$$

How many zone-centre optical modes are Raman active, and how many are infrared active?

Take the crystal as perfect and the vibrations as harmonic, in the limit of wavevector $\mathbf q\to0$. "Active" means allowed by symmetry in first order: absorption of light by one phonon through its electric dipole, or non-resonant Raman scattering by one phonon through a symmetric polarizability tensor. An active mode may still be weak.

## Hints

1. At $\mathbf q=0$ all cells move alike. What does a lattice translation then do to a displacement pattern?
2. An atom contributes to the trace of an operation only if it is carried to itself or to a translated copy of itself.
3. Three of the modes are rigid translations. Find their symmetry before subtracting them.
4. A dipole changes sign under inversion. A polarizability tensor does not.
5. Parity settles much of the question, but check the twofold axis too: does every even mode match some tensor component, and every odd mode some dipole component?

## Solution

### Modes and symmetry matrices

Each independent position generates four atoms, so the cell holds $3\times4=12$ atoms. Each has three displacement components, giving $36$ modes: 3 acoustic and 33 optical.

Let an operation $g$ have rotational part $R(g)$. If it carries atom $k$ to atom $l$, possibly in another cell, the displacement $\mathbf u_k$ becomes

$$
\mathbf u'_l=R(g)\,\mathbf u_k .
$$

The fractional translation helps to decide which atom $l$ is reached, but it does not alter the displacement vector. These rules define a $36\times36$ matrix $G(g)$. A lattice translation has $G=1$, because corresponding atoms in all cells have the same displacement. For instance, two successive screws give $(x,y+1,z)$, a lattice translation, so $G(C_2)^2=1$. The four matrices therefore multiply like the point group $C_{2h}$.

Choose Cartesian $y$ along $b$, with $x$ and $z$ in the $ac$ plane. Then

$$
\begin{aligned}
R(E)&=\mathrm{diag}(1,1,1), & R(C_2)&=\mathrm{diag}(-1,1,-1),\\
R(i)&=\mathrm{diag}(-1,-1,-1), & R(\sigma)&=\mathrm{diag}(1,-1,1).
\end{aligned}
$$

The dynamical matrix $D$ commutes with each $G(g)$, because symmetry-related displacements cost the same energy and symmetry-related atoms have equal masses. The $G(g)$ also commute with each other and square to one. Normal modes can thus be chosen so that each operation multiplies them by $+1$ or $-1$. The four possible sets of signs are:

| Label | $E$ | $C_2$ | $i$ | $\sigma$ |
|---|---:|---:|---:|---:|
| $A_g$ | 1 | 1 | 1 | 1 |
| $A_u$ | 1 | 1 | −1 | −1 |
| $B_g$ | 1 | −1 | 1 | −1 |
| $B_u$ | 1 | −1 | −1 | 1 |

The subscripts $g$ and $u$ mean even and odd under inversion. All four representations are one-dimensional, so symmetry forces no two frequencies to coincide.

### Counting each symmetry

The trace of $G(g)$ is

$$
\chi(g)=n_{\rm fixed}(g)\,\mathrm{tr}\,R(g),
$$

where $n_{\rm fixed}$ counts atoms carried to themselves modulo a lattice translation. An atom carried elsewhere contributes only an off-diagonal block.

The screw changes $y$ by $1/2$, which is not an integer, so it fixes no atom. The glide changes $z$ by $1/2$, so it fixes none either. Inversion would fix an atom only if $2x$, $2y$ and $2z$ were all integers. For Hf these numbers are $0.552,0.080,0.416$; for O(1), $0.140,0.664,0.690$; for O(2), $0.900,1.514,0.958$. None of the three positions qualifies, nor do their symmetry copies, which have equivalent surroundings. Hence

$$
\chi=(36,0,0,0)
$$

in the order $E,C_2,i,\sigma$.

To extract the number of modes with label $\Gamma$, form

$$
P_\Gamma=\frac14\sum_g\chi_\Gamma(g)G(g).
$$

Acting on a mode with signs $s(g)$, this gives the factor $\frac14\sum_g\chi_\Gamma(g)s(g)$. If $s=\chi_\Gamma$, all four terms are $+1$ and the factor is 1. If $s$ is another row of the table, two products are $+1$ and two are $-1$, so the factor is 0. The trace of $P_\Gamma$ therefore counts the desired modes:

$$
n_\Gamma=\frac14\sum_g\chi_\Gamma(g)\chi(g)
=\frac{36}{4}=9 .
$$

All 36 modes together form

$$
9A_g+9A_u+9B_g+9B_u .
$$

### Removing the acoustic modes

In a rigid translation every atom has the same displacement, which transforms as an ordinary vector. From the diagonal entries of $R$, the $y$ component has signs $(1,1,-1,-1)$ and is $A_u$. The $x$ and $z$ components have signs $(1,-1,-1,1)$ and are $B_u$. The acoustic modes are $A_u+2B_u$, leaving

$$
\Gamma_{\rm optical}=9A_g+9B_g+8A_u+7B_u .
$$

The total is $9+9+8+7=33$, as required.

### Infrared activity

Let $Q$ be the amplitude of a normal mode. To first order, the cell dipole changes by $\delta\mathbf p=\mathbf p'Q$, where $\mathbf p'=\partial\mathbf p/\partial Q$. Applying $g$ replaces $Q$ by $s(g)Q$ and rotates the dipole change. The two descriptions must agree:

$$
R(g)\mathbf p'=s(g)\mathbf p' .
$$

A nonzero $p'_y$ requires the signs of $A_u$. A nonzero $p'_x$ or $p'_z$ requires those of $B_u$. Thus $A_u$ modes have a dipole along $b$, and $B_u$ modes have one in the $ac$ plane. Even modes have none, since inversion demands $-\mathbf p'=\mathbf p'$. The number of infrared-active optical modes is

$$
8+7=\mathbf{15}.
$$

The acoustic modes share these labels but produce no dipole at $\mathbf q=0$: a uniform translation of a neutral cell leaves its polarization unchanged.

### Raman activity

Write the first-order polarizability change as $\delta\alpha=\alpha'Q$. A tensor is rotated on both indices, so

$$
R(g)\,\alpha'\,R(g)^{\mathsf T}=s(g)\alpha' .
$$

Because $R$ is diagonal, component $\alpha'_{mn}$ acquires the product of the signs of directions $m$ and $n$. For $xx$, $yy$, $zz$ and $xz$ the product is $(1,1,1,1)$, the row $A_g$. For $xy$ and $yz$ it is $(1,-1,1,-1)$, the row $B_g$. The allowed tensors are

$$
\alpha'(A_g)=\begin{pmatrix}a&0&d\\0&b'&0\\d&0&c'\end{pmatrix},
\qquad
\alpha'(B_g)=\begin{pmatrix}0&e&0\\e&0&f\\0&f&0\end{pmatrix}.
$$

Both even representations occur, so the number of Raman-active modes is

$$
9+9=\mathbf{18}.
$$

No mode is active in both experiments, and no optical mode is inactive in both. The first statement follows from inversion. The second needs the further fact that the vector and tensor components together cover all four labels of $C_{2h}$.

### A numerical test through the responses

The selection rules can be tested by measuring the responses of a model crystal instead of assigning activity from the table. Use the positions above with the rough cell $a=0.512$ nm, $b=0.517$ nm, $c=0.530$ nm and $\beta=99.2^\circ$. Join atom pairs closer than $0.40$ nm by unstressed central springs,

$$
k(r)=k_0(r_0/r)^6 .
$$

The values of $k_0$ and $r_0$ are 150 N/m at 0.21 nm for Hf–O, 20 N/m at 0.28 nm for O–O, and 20 N/m at 0.34 nm for Hf–Hf. With standard atomic masses, diagonalizing the full $36\times36$ matrix gives these optical wavenumbers, in cm⁻¹:

- $A_g$: 121.9, 128.8, 202.4, 228.9, 440.1, 447.8, 514.0, 590.1, 677.6
- $B_g$: 130.9, 147.4, 190.6, 322.6, 459.5, 530.7, 553.8, 605.0, 700.5
- $A_u$: 134.2, 152.8, 255.8, 426.7, 484.1, 543.5, 585.6, 640.0
- $B_u$: 197.3, 263.9, 408.0, 441.3, 497.5, 526.0, 663.3

The decimals identify lines of this model; they are not an accuracy claim for hafnia.

For the dipole, assign charges $+5e$ to Hf and $-2.5e$ to O. The cell is neutral: $4(5)-8(2.5)=0$. For the polarizability, sum over the seven nearest Hf–O bonds of each Hf. Each bond contributes a tensor proportional to $r^4$, with the response across the bond half that along it. Now displace the atoms along each eigenvector and evaluate the changes. Nonzero polarizability derivatives occur for 18 modes, and nonzero dipole derivatives for 15.

Infrared strength is measured here by $|\mathbf p'|^2$. Raman strength is measured by the orientation average $45\bar\alpha'^2+7\gamma'^2$, where $\bar\alpha'=\mathrm{tr}\,\alpha'/3$ and $\gamma'^2$ is $3/2$ times the sum of the squared components of $\alpha'-\bar\alpha'\,1$. Relative to the strongest mode in each case, the weakest allowed strengths are $7\times10^{-5}$ for Raman and $5\times10^{-4}$ for infrared. The forbidden values are of order $10^{-22}$ or smaller, which are rounding residues. The distinction between weak and forbidden is therefore clear in this test.

### Allowed modes and visible peaks

In the model, 10 of the 18 Raman modes and 13 of the 15 infrared modes exceed 1% of the strongest in their class. These strengths omit thermal and frequency-dependent intensity factors, so they indicate a spread and do not predict a spectrum.

Overlap reduces the peak count as well. Take a rough Raman linewidth of 10 cm⁻¹ and group neighbouring lines whose gaps are smaller. The lines at 121.9, 128.8 and 130.9 form one group, and those at 440.1 and 447.8 another. The 18 lines become 15 groups, even before weak lines are discarded. This number is specific to the model: spring cutoffs between 0.36 and 0.50 nm give 14 to 17 groups. Polarized measurements on a single crystal can separate $A_g$ from $B_g$ through their different tensors, and so isolate the line at 130.9. They cannot separate the two remaining close $A_g$ pairs by symmetry.

### The macroscopic field

The wavenumbers above omit the macroscopic electric field of a longitudinal polar mode. For direction $\hat{\mathbf q}$, the polarization $\mathbf P$ creates

$$
\mathbf E=-\hat{\mathbf q}\,
\frac{\hat{\mathbf q}\cdot\mathbf P}{\varepsilon_0\varepsilon_\infty},
\qquad
\mathbf P=\frac{e}{V}\sum_k Z_k\mathbf u_k ,
$$

where $Z_k$ is the charge in units of $e$ and $V=0.1385$ nm³ is the cell volume. The force $eZ_k\mathbf E$ opposes the polarization. In coordinates $\sqrt{m_k}\,\mathbf u_k$, it adds to the dynamical matrix

$$
\Delta D=\frac{e^2}{\varepsilon_0\varepsilon_\infty V}\,
\mathbf w\mathbf w^{\mathsf T},
\qquad
\mathbf w_k=\frac{Z_k\hat{\mathbf q}}{\sqrt{m_k}} .
$$

With a rough refractive index of 2.1, $\varepsilon_\infty=2.1^2=4.41$. Comparing the ordered lists with and without the field, the largest upward shift is about 110 cm⁻¹ for $A_u$ with $\mathbf q$ along $b$, and about 93 cm⁻¹ for $B_u$ with $\mathbf q$ along $a$. These are large shifts, but they do not change the count. Under inversion $\mathbf w\to-\mathbf w$, so $\mathbf w\mathbf w^{\mathsf T}$ is unchanged and parity survives. Even modes have no dipole and do not shift. The labels $A_u$ and $B_u$ remain exact only for $\hat{\mathbf q}$ along $b$ or in the $ac$ plane; for an oblique $\hat{\mathbf q}$ the field mixes them, while the number of odd optical modes stays 15.

### Finite wavevector

Inversion turns $\mathbf q$ into $-\mathbf q$, so parity is an exact label at $\mathbf q=0$ but not at a general small wavevector. For 532 nm light scattered backwards,

$$
q=\frac{4\pi(2.1)}{532\ \mathrm{nm}}=0.0496\ \mathrm{nm}^{-1}.
$$

With $\mathbf q$ perpendicular to $a$ and $b$, the largest shift in the spring model is 0.008 cm⁻¹. The largest wrong-parity weight in any optical eigenvector is 0.4%. These figures omit the macroscopic field. Adding $\Delta D$ for the same direction leaves the largest $q$-induced shift near 0.009 cm⁻¹ and raises the largest wrong-parity weight to 1.3%. The zone-centre count is thus a good approximation for this scattering geometry. The weight is governed by accidental gaps, however: with $\mathbf q$ along $a$ the field brings a $B_u$ line within 0.01 cm⁻¹ of the $A_g$ line at 514.0, and the largest wrong-parity weight then reaches 48%.

A 10 nm grain suggests a wavevector scale $\pi/(10\ \mathrm{nm})=0.314$ nm⁻¹. At that $q$, taken in the same direction as before, the largest shift is still only 0.3 cm⁻¹, yet the largest wrong-parity weight is 11%. Other directions give different mixing. Small frequency shifts therefore do not guarantee nearly pure parity. Two modes separated by a small gap can mix strongly: to first order in $q$, the change in the dynamical matrix is $q$ times a coupling matrix, and perturbation theory gives a mixing amplitude equal to $q$ times the coupling element between the two modes, divided by the difference of their squared frequencies. The 11% comes from the closest even–odd pair, $A_g$ at 440.1 and $B_u$ at 441.3: at this $q$, each of the two resulting eigenvectors is about 89% one zone-centre mode and 11% the other. The first-order formula would give a squared amplitude of about 0.17 for this pair, so it overestimates mixing this strong. Both the pair and the 11% are accidents of the model without the macroscopic field. With $\Delta D$ added for this direction, the closest even–odd pair becomes 447.8 and 448.1 and the largest wrong-parity weight is 36%; without it, spring cutoffs between 0.36 and 0.50 nm give weights from 3% to 11%. The grain estimate also uses a bulk wave and omits the surface, which can break inversion as well.

### The real material

The cell and positions are typical of monoclinic hafnia, but the springs, charges and bond polarizabilities are round model parameters. The measured Raman spectrum extends to roughly 800 cm⁻¹, so the model's highest line, near 700 cm⁻¹, is low. The symmetry count does not depend on this error.

Temperature does not change the count while the average structure remains $P2_1/c$. The size of the thermal motion can be estimated from

$$
\langle u_k^2\rangle=\frac1{m_k}\sum_\nu|\mathbf e_{k\nu}|^2
\frac{\hbar}{2\omega_\nu}\coth\frac{\hbar\omega_\nu}{2k_BT},
$$

where $\mathbf e_{k\nu}$ is the part of normalized eigenvector $\nu$ on atom $k$. At 300 K, the 33 zone-centre optical modes give an oxygen rms displacement of 0.0103 nm, or 4.8% of the mean Hf–O bond of 0.2146 nm. Acoustic and other wavevectors are not sampled; averaging the same model over a $6\times6\times6$ mesh of wavevectors raises the value to about 0.012 nm, or 5.5% of the bond. This harmonic estimate does not by itself measure anharmonicity. Real spectra can also show anharmonic broadening and two-phonon features; the latter must not be added to the one-phonon count.

In memory capacitors, hafnia films can contain several phases, as well as dopants, vacancies and interfaces. Extra lines in such a film need not contradict the result. A uniform strain is less disruptive: it is even under inversion. Even if it removes the twofold axis, there remain 18 even modes and $18-3=15$ odd optical modes, provided inversion itself survives. A static electric field does break inversion, and can make formerly forbidden responses nonzero.

## Variation 1: hafnium on an inversion centre

Consider a hypothetical $P2_1/c$ crystal with Hf at $(0,0,0)$ and one oxygen in a general position. The screw creates a second Hf at $(0,\frac12,\frac12)$, so the cell has two Hf and four O atoms. How many modes are active now?

There are 18 modes in total. Inversion fixes both Hf atoms modulo lattice translations, and each contributes $\mathrm{tr}\,R(i)=-3$. The screw and glide still fix none. Thus

$$
\chi=(18,0,-6,0),
$$

$$
n_{A_g}=n_{B_g}=\frac{18-6}{4}=3,
\qquad
n_{A_u}=n_{B_u}=\frac{18+6}{4}=6 .
$$

Subtracting $A_u+2B_u$ leaves $3A_g+3B_g+5A_u+4B_u$: **6 Raman-active and 9 infrared-active modes**. The Hf atoms are at rest in every even mode, because inversion requires $-\mathbf u=\mathbf u$ there. Space group and composition alone do not fix the count; the occupied positions matter.

## Variation 2: the polar orthorhombic phase

The ferroelectric phase $Pca2_1$ also has 12 atoms in general positions. Its operations other than $E$ are

$$
(-x,-y,z+\tfrac12),\quad
(x+\tfrac12,-y,z),\quad
(-x+\tfrac12,y,z+\tfrac12).
$$

How does the loss of inversion change the answer?

Each operation shifts an unreversed coordinate by $1/2$, so none fixes an atom. Again $\chi=(36,0,0,0)$, and each of the four representations of $C_{2v}$ occurs nine times. In the order above, the vector and tensor signs are

- $A_1=(+,+,+)$: $z$; $xx,yy,zz$
- $A_2=(+,-,-)$: no vector component; $xy$
- $B_1=(-,+,-)$: $x$; $xz$
- $B_2=(-,-,+)$: $y$; $yz$

The acoustic modes are $A_1+B_1+B_2$, leaving

$$
8A_1+9A_2+8B_1+8B_2 .
$$

Every label has a tensor component, so **33 modes are Raman active**. All except $A_2$ have a vector component, so **24 are infrared active**. These 24 are active in both experiments.

A shared frequency might therefore suggest a polar phase, but it is not proof. The monoclinic model has an $A_g$ and a $B_u$ line only 1.2 cm⁻¹ apart, well inside the assumed 10 cm⁻¹ linewidth. They could look coincident although inversion is intact. The longitudinal shifts of polar modes must also be considered when Raman and infrared frequencies are compared.

## Values computed for the example and the checks

```
Rough cell a, b, c: 0.512 0.517 0.530 nm
Rough angle beta: 99.2 degrees
Cell volume: 0.1385 nm^3
Hf rough fractional position: 0.276 0.04 0.208
O1 rough fractional position: 0.07 0.332 0.345
O2 rough fractional position: 0.45 0.757 0.479
Atoms, total modes: 12, 36
Character order: E, C2, inversion, mirror
Displacement characters: 36 0 0 0
Vector characters: 3 -1 -3 1
Symmetric-square characters: 6 2 6 2
Irrep order: Ag Au Bg Bu
All-mode multiplicities: 9 9 9 9
Acoustic multiplicities: 0 1 0 2
Symmetric-square multiplicities: 4 0 2 0
Optical multiplicities: 9 8 9 7
Character count Raman, IR: 18, 15
Response count Raman, IR: 18, 15
Hf on inversion centre Raman, IR: 6, 9
Polar Pca2_1 Raman, IR: 33, 24
HfO spring: 150 N/m at 0.21 nm
OO spring: 20 N/m at 0.28 nm
HfHf spring: 20 N/m at 0.34 nm
Spring cutoff: 0.40 nm
Model charges Hf, O: 5.0, -2.5 e
Hf coordination: 7
Mean Hf-O bond: 0.2146 nm
Ag model (cm^-1): 121.9 128.8 202.4 228.9 440.1 447.8 514.0 590.1 677.6
Au model (cm^-1): 134.2 152.8 255.8 426.7 484.1 543.5 585.6 640.0
Bg model (cm^-1): 130.9 147.4 190.6 322.6 459.5 530.7 553.8 605.0 700.5
Bu model (cm^-1): 197.3 263.9 408.0 441.3 497.5 526.0 663.3
Weakest allowed relative Raman: 6.71e-05
Largest forbidden relative Raman: 5.5e-23
Weakest allowed relative IR: 5.35e-04
Largest forbidden relative IR: 2.4e-27
Raman modes above 1% of strongest: 10
IR modes above 1% of strongest: 13
Rough refractive index: 2.1
Largest longitudinal shift Au: 109.9 cm^-1
Largest longitudinal shift Bu: 92.8 cm^-1
Laser wavelength: 532 nm; grain size: 10 nm
q for photon, grain: 0.0496, 0.3142 nm^-1
Largest photon-q shift: 0.0081 cm^-1
Largest photon-q wrong-parity weight: 4.16e-03
Largest grain-q shift: 0.295 cm^-1
Largest grain-q wrong-parity weight: 1.08e-01
Smallest g-u frequency gap: 1.182 cm^-1
Rough Raman linewidth: 10 cm^-1
Smallest Raman line gap: 2.07 cm^-1
Raman groups separated by a linewidth: 15
Temperature: 300 K
Oxygen rms displacement (3D): 0.0103 nm
Oxygen rms / mean bond: 0.0478
```
